**Bohr straggling of 2 MeV helium in 100 nm of silicon**

For independent collisions with free electrons at rest, the energy-loss variance is \(4\pi Z_1^2e^4Z_2Nx\), apart from a small finite-mass factor. Here \(Z_1\) is the ion's charge number, \(Z_2\) the number of electrons per atom, \(N\) the atom density, \(x\) the thickness, and \(e^2\) stands for \(e^2/(4\pi\varepsilon_0)\). The program asserts that the single-collision energy transfer agrees with integrated two-body trajectories, and that the variance and skewness agree with a simulation using randomly placed electrons. It also asserts that energy moments of the cross section for moving electrons agree with direct sums over scattering angles, and that the resulting variance approaches the free-electron value at high speed. The output gives a standard deviation of 2.70 keV and a skewness of 0.20. Rough estimates give 2.3 keV with binding and orbital motion, and 2.7 to 3.0 keV when the bunching of L-shell electrons is added. Slowing in the layer raises the variance by about 0.6%, while nuclear collisions contribute mainly a rare tail of large losses.

## Program and output

```python
"""Bohr straggling of a fast ion in matter.
Result under test: variance of energy loss = 4 pi Z1^2 e^4 Z2 N x
for independent collisions with free electrons at rest.
Z1: ion charge number, Z2: electrons per target atom, N: atoms per volume,
x: layer thickness, e^2: shorthand for e^2/(4 pi eps0).
b: impact parameter, b0: impact parameter of 90 degree relative deflection,
T: energy given to the struck particle, V: ion speed in atomic units.
Main quantities are in eV and nm; orbital estimates are in atomic units.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.special import j0
from pyscf import gto, scf

pi = np.pi
E2 = sc.e / (4 * pi * sc.epsilon_0) * 1e9          # eV nm
HARTREE = sc.physical_constants['Hartree energy in eV'][0]
BOHR = sc.physical_constants['Bohr radius'][0] * 1e9   # nm
M_ION = sc.physical_constants['alpha particle-electron mass ratio'][0]
M_SI = 28.085 * sc.atomic_mass / sc.m_e

# Inputs of the example
Z1, Z2 = 2, 14
energy = 2.0e6          # eV
thickness = 100.0       # nm
lattice = 0.543         # nm, rough value for silicon
mean_excitation = 170.0  # eV, rough value for silicon
atom_density = 8 / lattice**3
electron_density = Z2 * atom_density
V = np.sqrt(2 * energy / HARTREE / M_ION)


def collision_scales(coupling, m1, m2, speed):
    """b0 and largest transfer to a target m2 at rest, atomic units."""
    mu = m1 * m2 / (m1 + m2)
    return abs(coupling) / (mu * speed**2), 2 * mu**2 * speed**2 / m2


def trajectory_transfer(coupling, m1, m2, speed, b):
    """Recoil energy from integration of both particles' motion."""
    b0, _ = collision_scales(coupling, m1, m2, speed)
    distance = 1e4 * b0

    def rhs(t, y):
        d = y[2:4] - y[0:2]
        force = coupling * d / np.hypot(d[0], d[1])**3
        return np.concatenate((y[4:8], -force / m1, force / m2))

    start = np.array([-distance, 0, 0, b, speed, 0, 0, 0], float)
    end = 2 * distance / speed
    sol = solve_ivp(rhs, (0, end), start, method='DOP853',
                    rtol=1e-10, atol=1e-12, max_step=end / 50)
    assert sol.success
    return 0.5 * m2 * np.sum(sol.y[6:8, -1]**2)


# Transfer law against trajectories: attractive electron, repulsive nucleus
worst_transfer = 0.0
for coupling, target_mass in ((-Z1, 1.0), (Z1 * Z2, M_SI)):
    scale, largest = collision_scales(coupling, M_ION, target_mass, V)
    for ratio in (0.5, 1.0, 3.0):
        law = largest / (1 + ratio**2)
        path = trajectory_transfer(coupling, M_ION, target_mass, V,
                                   ratio * scale)
        worst_transfer = max(worst_transfer, abs(path / law - 1))
# finite starting distance leaves errors of a few times b0/distance
assert worst_transfer < 3e-3

b0_au, tmax_au = collision_scales(-Z1, M_ION, 1.0, V)
b0, tmax = b0_au * BOHR, tmax_au * HARTREE

# Variance integral over impact parameter against the closed formula
bohr_variance = 4 * pi * Z1**2 * E2**2 * electron_density * thickness
sigma = np.sqrt(bohr_variance)
mass_factor = (1 + 1 / M_ION)**-2


def variance_inside(limit):
    value = quad(lambda r: 2 * pi * r / (1 + r * r)**2, 0, limit)[0]
    return electron_density * thickness * b0**2 * tmax**2 * value


full_variance = variance_inside(np.inf)
assert abs(full_variance / (bohr_variance * mass_factor) - 1) < 1e-6
share_3b0 = variance_inside(3.0) / full_variance
assert abs(share_3b0 - 0.9) < 1e-6
assert 2600 < sigma < 2800

# Simulation: electrons placed at random in a large disc
rng = np.random.default_rng(7)
hard_collisions = electron_density * thickness * pi * b0**2
mean_count = 100 * hard_collisions       # inside radius 10 b0
losses = []
for chunk in range(10):
    counts = rng.binomial(int(round(100 * mean_count)), 0.01, size=3000)
    transfers = tmax / (1 + 100 * rng.random(counts.sum()))
    starts = np.concatenate(([0], np.cumsum(counts)[:-1]))
    losses.append(np.add.reduceat(transfers, starts))
losses = np.concatenate(losses)
sim_sigma = losses.std()
sim_skew = np.mean((losses - losses.mean())**3) / sim_sigma**3
skewness = tmax / (2 * sigma)
# sampling error of the variance is about 0.8 percent
assert abs(sim_sigma**2 / variance_inside(10.0) - 1) < 0.035
assert abs(sim_skew - skewness) < 0.06


# Binding and orbital motion: binary encounters with moving electrons
def binary_moment(power, binding, kinetic, speed):
    """Integral of T^power over the cross section for T > binding."""
    u = np.sqrt(2 * kinetic)
    top = 2 * speed * (speed + u)
    if binding >= top:
        return 0.0

    def integrand(y):
        t = np.exp(y)
        after = np.sqrt(u * u + 2 * t)
        q_low = max(after - u, t / speed)
        q_high = after + u
        return t**(power + 1) * (q_low**-3 - q_high**-3)

    # the lower momentum limit changes form at this transfer; the integral
    # is split there, since a narrow last piece is otherwise overlooked
    turn = 2 * speed * (speed - u)
    edges = [binding, turn, top] if turn > binding else [binding, top]
    value = sum(quad(integrand, np.log(lo), np.log(hi), limit=300)[0]
                for lo, hi in zip(edges[:-1], edges[1:]))
    return 4 * pi * Z1**2 / (3 * speed**2 * u) * value


def angular_moment(power, binding, kinetic, speed):
    """Same moment by direct sums over velocity and scattering angles."""
    u = np.sqrt(2 * kinetic)
    n_dir, n_theta, n_phi = 120, 500, 200
    phi = (np.arange(n_phi) + 0.5) * pi / n_phi
    total = 0.0
    for c in -1 + (np.arange(n_dir) + 0.5) * 2 / n_dir:
        w = np.sqrt(u * u + speed**2 - 2 * u * speed * c)
        cos_g = (u * c - speed) / w
        sin_g = np.sqrt(max(0.0, 1 - cos_g**2))
        low = (binding / speed)**2 / (2 * w * w)
        if low >= 2:
            continue
        step = np.log(2 / low) / n_theta
        k = low * np.exp((np.arange(n_theta) + 0.5) * step)  # 1-cos(theta)
        sin_t = np.sqrt(k * (2 - k))
        t = speed * w * (-k[:, None] * cos_g
                         + sin_t[:, None] * sin_g * np.cos(phi))
        kept = np.where(t > binding, t, 0.0)**power
        inner = np.sum(kept / k[:, None]) * step * 2 * pi / n_phi
        total += (w / speed) * (Z1 / w**2)**2 * inner / n_dir
    return total


mol = gto.M(atom='Si 0 0 0', basis='cc-pvtz', spin=2, verbose=0)
mf = scf.UHF(mol)
mf.kernel()
assert mf.converged
kinetic_matrix = mol.intor('int1e_kin')
bindings, kinetics, is_l_shell, l_orbitals = [], [], [], []
for spin in (0, 1):
    occupied = np.where(mf.mo_occ[spin] > 0)[0]
    occupied = occupied[np.argsort(mf.mo_energy[spin][occupied])]
    for rank, index in enumerate(occupied):
        orbital = mf.mo_coeff[spin][:, index]
        bindings.append(-mf.mo_energy[spin][index])
        kinetics.append(orbital @ kinetic_matrix @ orbital)
        is_l_shell.append(1 <= rank <= 4)
        if 1 <= rank <= 4:
            l_orbitals.append(orbital)
bindings, kinetics = np.array(bindings), np.array(kinetics)
is_l_shell = np.array(is_l_shell)
assert len(bindings) == Z2 and is_l_shell.sum() == 8
assert abs(kinetics.sum() / -mf.e_tot - 1) < 0.01   # virial theorem

l_binding = bindings[is_l_shell].mean()
l_kinetic = kinetics[is_l_shell].mean()
loosest = np.argmin(bindings)
# one electron faster than the ion, one slower
assert np.sqrt(2 * l_kinetic) > V > np.sqrt(2 * kinetics[loosest])
for U, K in ((l_binding, l_kinetic),
             (bindings[loosest], kinetics[loosest])):
    for power in (1, 2):
        closed = binary_moment(power, U, K, V)
        direct = angular_moment(power, U, K, V)
        assert abs(direct / closed - 1) < 0.01   # grid error at threshold

free_moment = 4 * pi * Z1**2


def bound_ratio(speed):
    parts = [binary_moment(2, U, K, speed)
             for U, K in zip(bindings, kinetics)]
    return np.array(parts) / free_moment


shares = bound_ratio(V)
binding_ratio = shares.mean()
# mathematical high-speed limit of the nonrelativistic formula
assert abs(bound_ratio(100.0).mean() - 1) < 0.03
assert abs(bound_ratio(1000.0).mean() - 1) < 0.001

# Bunching: an ion can strike several L-shell electrons of one atom
l_matrix = np.array(l_orbitals).T


def l_density(points):
    return np.sum((mol.eval_gto('GTOval', points) @ l_matrix)**2, axis=1)


r = (np.arange(1000) + 0.5) * 0.005
line = np.outer(r, np.ones(3) / np.sqrt(3))
radial = 4 * pi * r**2 * l_density(line) * 0.005
assert abs(radial.sum() / 8 - 1) < 0.02
radial = radial / radial.sum()
k_grid = (np.arange(800) + 0.5) * 0.05
form = np.sinc(np.outer(k_grid, r) / pi) @ radial
overlap_local = np.sum(k_grid * form**2) * 0.05 / (2 * pi)

b_grid = (np.arange(160) + 0.5) * 0.025
z_grid = (np.arange(250) + 0.5) * 0.02
bb, zz = np.meshgrid(b_grid, z_grid, indexing='ij')
plane = np.column_stack((bb.ravel(), np.zeros(bb.size), zz.ravel()))
column = 2 * 0.02 * l_density(plane).reshape(bb.shape).sum(axis=1) / 8
overlap_column = np.sum(2 * pi * b_grid * column**2) * 0.025
assert abs(overlap_column / overlap_local - 1) < 0.03

# loss spread as 1/b^2 from 1/(2V), the inverse of the largest momentum
# transfer to an electron at rest, to the adiabatic radius
b_short, b_long = 1 / (2 * V), V / l_binding
spread = b_short * (b_long / b_short)**((np.arange(400) + 0.5) / 400)
kernel = j0(np.outer(k_grid, spread)).mean(axis=1)
overlap_spread = np.sum(k_grid * (form * kernel)**2) * 0.05 / (2 * pi)
first = np.array([binary_moment(1, U, K, V) for U, K in
                  zip(bindings[is_l_shell], kinetics[is_l_shell])])
pairs = first.sum()**2 - np.sum(first**2)
bunch_local = pairs * overlap_local / (free_moment * Z2)
bunch_spread = pairs * overlap_spread / (free_moment * Z2)
assert 0 < bunch_spread < bunch_local


# Slowing inside the layer with the Bethe stopping formula
def stopping(e):
    mv2 = 2 * e / M_ION
    return (4 * pi * Z1**2 * E2**2 * electron_density / mv2
            * np.log(2 * mv2 / mean_excitation))


depths = np.linspace(0, thickness, 201)
slowing = solve_ivp(lambda x, e: -stopping(e), (0, thickness), [energy],
                    t_eval=depths, rtol=1e-10, atol=1e-4)
energies = slowing.y[0]
mean_loss = energy - energies[-1]
stretch = (stopping(energies[-1]) / stopping(energies))**2
growth = np.sum((stretch[1:] + stretch[:-1]) / 2) / 200
slope = (stopping(energy + 1e3) - stopping(energy - 1e3)) / 2e3
assert abs(growth - (1 - slope * thickness)) < 1e-3

# Nuclear collisions, unscreened
bn_au, tn_au = collision_scales(Z1 * Z2, M_ION, M_SI, V)
bn, tn = bn_au * BOHR, tn_au * HARTREE
areal = atom_density * thickness
nuclear_ratio = areal * pi * bn**2 * tn**2 / bohr_variance
edge = np.sqrt(tn / sigma - 1)           # transfer equals sigma here
violent = areal * pi * (bn * edge)**2
soft_ratio = areal * pi * bn**2 * tn * sigma / bohr_variance
soft_check = quad(lambda s: 1 / (1 + s)**2, edge**2, np.inf,
                  epsabs=0, epsrel=1e-8)[0]
assert abs(areal * pi * bn**2 * tn**2 * soft_check
           / bohr_variance / soft_ratio - 1) < 1e-5


def show(label, value, unit='', digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Ion energy", energy / 1e6, "MeV")
show("Layer thickness", thickness, "nm")
show("Si lattice parameter (rough input)", lattice, "nm")
show("e^2/(4 pi eps0)", E2, "eV nm")
show("Si atom density", atom_density, "nm^-3")
show("Electron density", electron_density, "nm^-3")
show("Ion speed / light speed", V * sc.alpha)
show("Ion speed", V, "atomic units")
show("Largest transfer to electron Tmax", tmax, "eV")
show("b0", b0, "nm")
show("Mean number of collisions with b<b0", hard_collisions)
show("Worst error of T(b) vs trajectories", worst_transfer, "", 2)
show("Variance share from b<3 b0", share_3b0)
show("Bohr variance", bohr_variance, "eV^2")
show("Bohr standard deviation", sigma / 1e3, "keV")
show("Same in Hartree", sigma / HARTREE, "Ha")
show("Full width at half maximum",
     2 * np.sqrt(2 * np.log(2)) * sigma / 1e3, "keV")
show("1 - finite-mass variance factor", 1 - mass_factor, "", 3)
show("Skewness, formula", skewness, "", 3)
show("Skewness, simulation", sim_skew, "", 2)
show("Std dev, simulation (b<10 b0)", sim_sigma / 1e3, "keV", 3)
show("Std dev, formula (b<10 b0)",
     np.sqrt(variance_inside(10.0)) / 1e3, "keV", 3)
print("-- binding and orbital motion (UHF/cc-pVTZ atom)")
show("Si 1s binding", bindings.max() * HARTREE, "eV")
show("Mean L-shell binding", l_binding * HARTREE, "eV", 3)
show("Mean L-shell orbital speed", np.sqrt(2 * l_kinetic), "a.u.", 3)
k_shell = bindings > 20
outer = ~(k_shell | is_l_shell)
show("Variance per K electron / Bohr", shares[k_shell].mean(), "", 2)
show("Variance per L electron / Bohr", shares[is_l_shell].mean(), "", 2)
show("Variance per outer electron / Bohr", shares[outer].mean(), "", 3)
show("Total variance / Bohr", binding_ratio, "", 2)
show("Std dev with binding", sigma * binding_ratio**0.5 / 1e3, "keV", 3)
print("-- bunching of L-shell electrons (rough)")
show("Adiabatic radius, L shell", b_long * BOHR, "nm", 2)
show("Added variance / Bohr, spread loss", bunch_spread, "", 2)
show("Added variance / Bohr, local loss", bunch_local, "", 2)
show("Std dev, binding + spread bunching",
     sigma * np.sqrt(binding_ratio + bunch_spread) / 1e3, "keV", 2)
show("Std dev, binding + local bunching",
     sigma * np.sqrt(binding_ratio + bunch_local) / 1e3, "keV", 2)
print("-- other neglected effects")
show("Mean excitation energy (rough input)", mean_excitation, "eV")
show("Mean loss in layer (Bethe)", mean_loss / 1e3, "keV", 3)
show("Variance growth from slowing", 100 * (growth - 1), "%", 2)
show("Formal nuclear variance / Bohr", nuclear_ratio, "", 2)
show("Mean number of nuclear hits T>sigma", violent, "", 2)
show("Nuclear variance from T<sigma / Bohr", soft_ratio, "", 2)
show("3 b0", 3 * b0, "nm", 3)
show("Mean radius of He+ 1s orbital", 1.5 * BOHR / Z1, "nm", 3)
print("all assertions hold")
```

Printed output:

```
Ion energy: 2 MeV
Layer thickness: 100 nm
Si lattice parameter (rough input): 0.543 nm
e^2/(4 pi eps0): 1.44 eV nm
Si atom density: 49.97 nm^-3
Electron density: 699.5 nm^-3
Ion speed / light speed: 0.03276
Ion speed: 4.489 atomic units
Largest transfer to electron Tmax: 1096 eV
b0: 0.005252 nm
Mean number of collisions with b<b0: 6.063
Worst error of T(b) vs trajectories: 0.00018
Variance share from b<3 b0: 0.9
Bohr variance: 7.291e+06 eV^2
Bohr standard deviation: 2.7 keV
Same in Hartree: 99.23 Ha
Full width at half maximum: 6.358 keV
1 - finite-mass variance factor: 0.000274
Skewness, formula: 0.203
Skewness, simulation: 0.2
Std dev, simulation (b<10 b0): 2.69 keV
Std dev, formula (b<10 b0): 2.69 keV
-- binding and orbital motion (UHF/cc-pVTZ atom)
Si 1s binding: 1873 eV
Mean L-shell binding: 129 eV
Mean L-shell orbital speed: 4.99 a.u.
Variance per K electron / Bohr: 0.055
Variance per L electron / Bohr: 0.73
Variance per outer electron / Bohr: 1.1
Total variance / Bohr: 0.74
Std dev with binding: 2.33 keV
-- bunching of L-shell electrons (rough)
Adiabatic radius, L shell: 0.05 nm
Added variance / Bohr, spread loss: 0.26
Added variance / Bohr, local loss: 0.5
Std dev, binding + spread bunching: 2.7 keV
Std dev, binding + local bunching: 3 keV
-- other neglected effects
Mean excitation energy (rough input): 170 eV
Mean loss in layer (Bethe): 24.9 keV
Variance growth from slowing: 0.58 %
Formal nuclear variance / Bohr: 0.22
Mean number of nuclear hits T>sigma: 0.00067
Nuclear variance from T<sigma / Bohr: 0.00067
3 b0: 0.0158 nm
Mean radius of He+ 1s orbital: 0.0397 nm
all assertions hold
```
